# Depletion width at a heavily doped silicon contact, with first correction: verification in Python

```python
"""Depletion width of a metal contact on very heavily doped n-type silicon.

Result under test: one ionized donor per 5 nm^3 of silicon is 2e20 cm^-3, and
a band bending V = 0.6 eV then needs a depletion width
    W = sqrt(2 eps V / (e N)), close to 2 nm.
With mobile electrons kept as a local (Thomas-Fermi) gas, the interface charge
equals N * W_Q, where
    W_Q = sqrt(2 eps (V - P/N) / (e N)), P = pressure of the bulk electrons.
Symbols: N donor density, eps permittivity, u(x) upward shift of the conduction
edge from its bulk value, E_F Fermi energy above the bulk conduction edge.
Units: nm, eV, elementary charge; eps is in e/(V nm).
The donors are a uniform background unless a donor sheet is named.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

# Inputs: the posed problem and rounded handbook data for silicon
volume_per_donor = 5.0
V = 0.6
eps_r = 11.7
lattice = 0.5431
m_t, m_l = 0.19, 0.916
gap = 1.12
mass_density = 2.329      # g/cm^3
molar_mass = 28.085       # g/mol

eps = eps_r * sc.epsilon_0 / sc.e * 1e-9
h2m = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # hbar^2/(2 m_e), eV nm^2
N = 1 / volume_per_donor
N_cm3 = N * (sc.centi / sc.nano)**3
curvature = N / eps

# Silicon atoms per donor, from the lattice and from the mass density
atoms = volume_per_donor * 8 / lattice**3
atoms_from_mass = mass_density * sc.N_A / molar_mass * 1e-21 * volume_per_donor
assert abs(atoms / atoms_from_mass - 1) < 2e-3   # rounded handbook data

# Depletion approximation
W = np.sqrt(2 * eps * V / N)
field = 2 * V / W
assert abs(N_cm3 / 2e20 - 1) < 1e-12
assert abs(W - 2.0) < 0.1

# Fermi energy of six ellipsoidal valleys, checked by counting states
m_dos = (36 * m_l * m_t**2)**(1 / 3)
E_F = h2m * (3 * np.pi**2 * N)**(2 / 3) / m_dos
k_t, k_l = np.sqrt(m_t * E_F / h2m), np.sqrt(m_l * E_F / h2m)
points = 150
kx = (np.arange(points) + 0.5) * 1.0 / points
kz = (np.arange(points) + 0.5) * 2.0 / points
assert k_t < 1.0 and k_l < 2.0
energy = h2m * (kx[:, None, None]**2 / m_t + kx[None, :, None]**2 / m_t
                + kz[None, None, :]**2 / m_l)
cell_k = (1.0 / points)**2 * (2.0 / points)
counted = 6 * 2 * 8 * np.count_nonzero(energy < E_F) * cell_k / (2 * np.pi)**3
del energy
assert abs(counted / N - 1) < 3e-3   # finite k grid


def cold_gas(fermi):
    """Electron density over N, and its derivative in u, at zero temperature."""
    def ratio(u):
        s = np.clip(1 - u / fermi, 0, None)
        return s**1.5, -1.5 * np.sqrt(s) / fermi
    return ratio


t = np.linspace(0, 8, 401)   # square root of kinetic energy over kT


def warm_gas(temperature):
    """Same for Fermi-Dirac statistics; also the pressure per electron."""
    kT = sc.k * temperature / sc.e

    def moment(eta, power):
        return trapezoid(2 * t**power * expit(eta - t**2), t)
    target = (2 / 3) * (E_F / kT)**1.5
    eta_bulk = brentq(lambda eta: moment(eta, 2) - target, -5, 15)
    pressure = (2 / 3) * kT * moment(eta_bulk, 4) / moment(eta_bulk, 2)

    def ratio(u):
        f = expit(eta_bulk - u[:, None] / kT - t[None, :]**2)
        value = trapezoid(2 * t**2 * f, t, axis=1) / target
        slope = -trapezoid(2 * t**2 * f * (1 - f), t, axis=1) / (kT * target)
        return value, slope
    return ratio, pressure


def solve_poisson(ratio, length, u_end, points=4001):
    """Newton solution of u'' = curvature*(1 - n/N), u(0)=V, u(length)=u_end."""
    x = np.linspace(0, length, points)
    h = x[1] - x[0]
    u = np.zeros(points)
    u[0], u[-1] = V, u_end
    for _ in range(100):
        r, slope = ratio(u[1:-1])
        rhs = curvature * (1 - r + slope * u[1:-1])
        rhs[0] -= V / h**2
        rhs[-1] -= u_end / h**2
        band = np.full((3, points - 2), 1 / h**2)
        band[1] = -2 / h**2 + curvature * slope
        new = solve_banded((1, 1), band, rhs)
        change = np.max(np.abs(new - u[1:-1]))
        u[1:-1] = new
        if change < 1e-9:
            return x, u
    raise AssertionError("Poisson iteration did not converge")


def charge_width(ratio):
    """Net positive charge per area divided by N, and the profile."""
    x, u = solve_poisson(ratio, 14.0, 0.0)
    return trapezoid(1 - ratio(u)[0], x), x, u


# Small Fermi energy: the full solution must approach the depletion width
width_limit, _, _ = charge_width(cold_gas(1e-3))
assert abs(width_limit / W - 1) < 1.5e-3

# Actual Fermi energy: charge width against the pressure formula
width_cold, x, u = charge_width(cold_gas(E_F))
formula_cold = np.sqrt(2 * eps * (V - 0.4 * E_F) / N)
assert abs(width_cold / formula_cold - 1) < 1e-3

# Screening length from the far tail
screening = np.sqrt(2 * eps * E_F / (3 * N))
tail = (u > 1e-6 * E_F) & (u < 1e-4 * E_F)
tail_length = -1 / np.polyfit(x[tail], np.log(u[tail]), 1)[0]
assert abs(tail_length / screening - 1) < 2e-3

# Temperature of use
warm = []
for temperature in (300, 400):
    ratio, pressure = warm_gas(temperature)
    width_warm, _, _ = charge_width(ratio)
    formula_warm = np.sqrt(2 * eps * (V - pressure) / N)
    assert abs(width_warm / formula_warm - 1) < 1e-3
    warm.append((temperature, pressure, width_warm))

# Silicon between two metal faces, 5 nm^3 in each cell, (001) lateral cells.
# The electrons are a local Thomas-Fermi gas at 0 K. With quantum confinement
# the 3x3 cell is empty at low temperature, and its midpoint shift is 51 meV.
cells = []
for repeat in (2, 3, 4):
    area = (repeat * lattice / np.sqrt(2))**2
    length = volume_per_donor / area
    _, profile = solve_poisson(cold_gas(E_F), length, V, 2001)
    cells.append((repeat, area, length, profile[1000]))
empty_middle = V - N * cells[2][2]**2 / (8 * eps)
assert empty_middle > E_F            # no electrons anywhere in the 4x4 cell
assert abs(cells[2][3] - empty_middle) < 1e-6
assert cells[0][3] < 0.01            # 2x2 cell has a nearly neutral middle
assert cells[0][2] > 2 * W > cells[1][2]

# One bare donor per 3x3 cell, averaged laterally, is a sheet. With a single
# metal face its drop grows linearly with depth d. A second face at distance L
# and equal potential multiplies the drop by 1 - d/L, so 0.6 eV needs 0.62 nm.
area_3 = cells[1][1]
depth_full = V * eps * area_3
grid = np.linspace(0, 2, 20001)
sigma = 0.02
sheet = np.exp(-(grid - depth_full)**2 / (2 * sigma**2))
sheet /= sigma * np.sqrt(2 * np.pi) * area_3
enclosed = cumulative_trapezoid(sheet, grid, initial=0)
sheet_drop = trapezoid((enclosed[-1] - enclosed) / eps, grid)
assert abs(sheet_drop / V - 1) < 1e-4

# WKB exponent at the Fermi energy for both normal masses, on the parabolic
# barrier of the depletion approximation and at zero transverse momentum
b = E_F / V
shape = np.sqrt(1 - b) - b * np.log((1 + np.sqrt(1 - b)) / np.sqrt(b))
turning = W * (1 - np.sqrt(b))
tunnel = []
for mass in (m_t, m_l):
    E00 = 0.5 * np.sqrt(N / eps * 2 * h2m / mass)
    exponent = V / E00 * shape
    direct = quad(lambda s: 2 * np.sqrt(
        mass * max(V * (1 - s / W)**2 - E_F, 0) / h2m), 0, turning)[0]
    assert abs(direct / exponent - 1) < 1e-5
    tunnel.append((mass, E00, exponent))

# Image force: constant-field formula against the curved barrier
image = 1 / (16 * np.pi * eps)
lowering = np.sqrt(field / (4 * np.pi * eps))
s = np.linspace(0.01, W, 200001)
barrier = V * (1 - s / W)**2 - image / s
top = np.argmax(barrier)
lowering_curved = V - barrier[top]
assert abs(lowering_curved / lowering - 1) < 0.06   # barrier is not straight
exponent_image = trapezoid(
    2 * np.sqrt(m_t * np.clip(barrier - E_F, 0, None) / h2m), s)
assert exponent_image < tunnel[0][2]

# The valence edge at the metal stays below the bulk conduction edge
assert gap - V > 0

print(f"Silicon volume per donor: {volume_per_donor:.1f} nm^3")
print(f"Band bending V: {V:.2f} eV")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Permittivity: {eps:.4f} e/(V nm)")
print(f"Lattice constant: {lattice:.4f} nm")
print(f"Masses m_t, m_l: {m_t:.3f}, {m_l:.3f} m_e")
print(f"Donor density: {N:.3f} nm^-3 = {N_cm3:.2e} cm^-3")
print(f"Silicon atoms per donor: {atoms:.1f}")
print(f"Same from mass density: {atoms_from_mass:.1f}")
print(f"Virtual-crystal charge per atom: {1 / atoms:.5f} e")
print(f"Donor spacing scale N^(-1/3): {N**(-1 / 3):.3f} nm")
print(f"Depletion width W: {W:.3f} nm")
print(f"Interface field: {10 * field:.2f} MV/cm")
print(f"Depletion sheet charge N W: {N * W:.3f} e/nm^2")
print(f"Donors in a cube of side W: {N * W**3:.2f}")
print(f"Density-of-states mass: {m_dos:.3f} m_e")
print(f"Fermi energy above band edge: {E_F:.4f} eV")
print(f"Counted over assumed density: {counted / N:.4f}")
print(f"Barrier above Fermi level: {V - E_F:.3f} eV")
print(f"1/k_F along m_t, m_l: {1 / k_t:.2f}, {1 / k_l:.2f} nm")
print(f"Width at E_F = 1 meV, solved: {width_limit:.4f} nm")
print(f"Pressure per electron, 0 K: {0.4 * E_F:.4f} eV")
print(f"Charge width, 0 K, solved: {width_cold:.4f} nm")
print(f"Charge width, 0 K, formula: {formula_cold:.4f} nm")
for temperature, pressure, width in warm:
    print(f"Pressure per electron, {temperature} K: {pressure:.4f} eV")
    print(f"Charge width, {temperature} K, solved: {width:.4f} nm")
print(f"Screening length, formula: {screening:.4f} nm")
print(f"Screening length, solved tail: {tail_length:.4f} nm")
print(f"Two depletion widths: {2 * W:.3f} nm")
for repeat, area, length, middle in cells:
    print(f"Cell {repeat}x{repeat}: area {area:.3f} nm^2, length {length:.2f} nm")
    print(f"  midpoint shift in the local model {1000 * middle:.1f} meV")
print(f"Donor charge to deplete, one face, 3x3: {N * W * area_3:.3f} e")
print(f"Bare donor sheet, 3x3: {1 / area_3:.3f} e/nm^2")
print(f"Sheet depth for full bending, one face, 3x3: {depth_full:.3f} nm")
for mass, E00, exponent in tunnel:
    print(f"Mass {mass:.3f} m_e: E00 {E00:.4f} eV")
    print(f"  WKB exponent {exponent:.2f}, factor {np.exp(-exponent):.4f}")
print(f"Image lowering, constant field: {lowering:.3f} eV")
print(f"Image lowering, curved barrier: {lowering_curved:.3f} eV")
print(f"Barrier top from metal: {s[top]:.3f} nm")
print(f"Silicon bond length: {lattice * np.sqrt(3) / 4:.3f} nm")
print(f"WKB exponent with image, m_t: {exponent_image:.2f}")
print(f"Gap: {gap:.2f} eV; gap minus bending: {gap - V:.2f} eV")
print("all good")
```

Output:

```
Silicon volume per donor: 5.0 nm^3
Band bending V: 0.60 eV
Relative permittivity: 11.7
Permittivity: 0.6466 e/(V nm)
Lattice constant: 0.5431 nm
Masses m_t, m_l: 0.190, 0.916 m_e
Donor density: 0.200 nm^-3 = 2.00e+20 cm^-3
Silicon atoms per donor: 249.7
Same from mass density: 249.7
Virtual-crystal charge per atom: 0.00400 e
Donor spacing scale N^(-1/3): 1.710 nm
Depletion width W: 1.970 nm
Interface field: 6.09 MV/cm
Depletion sheet charge N W: 0.394 e/nm^2
Donors in a cube of side W: 1.53
Density-of-states mass: 1.060 m_e
Fermi energy above band edge: 0.1177 eV
Counted over assumed density: 1.0000
Barrier above Fermi level: 0.482 eV
1/k_F along m_t, m_l: 1.31, 0.59 nm
Width at E_F = 1 meV, solved: 1.9690 nm
Pressure per electron, 0 K: 0.0471 eV
Charge width, 0 K, solved: 1.8908 nm
Charge width, 0 K, formula: 1.8908 nm
Pressure per electron, 300 K: 0.0556 eV
Charge width, 300 K, solved: 1.8762 nm
Pressure per electron, 400 K: 0.0612 eV
Charge width, 400 K, solved: 1.8665 nm
Screening length, formula: 0.5036 nm
Screening length, solved tail: 0.5036 nm
Two depletion widths: 3.939 nm
Cell 2x2: area 0.590 nm^2, length 8.48 nm
  midpoint shift in the local model 0.6 meV
Cell 3x3: area 1.327 nm^2, length 3.77 nm
  midpoint shift in the local model 80.6 meV
Cell 4x4: area 2.360 nm^2, length 2.12 nm
  midpoint shift in the local model 426.4 meV
Donor charge to deplete, one face, 3x3: 0.523 e
Bare donor sheet, 3x3: 0.753 e/nm^2
Sheet depth for full bending, one face, 3x3: 0.515 nm
Mass 0.190 m_e: E00 0.1761 eV
  WKB exponent 2.08, factor 0.1246
Mass 0.916 m_e: E00 0.0802 eV
  WKB exponent 4.57, factor 0.0103
Image lowering, constant field: 0.274 eV
Image lowering, curved barrier: 0.266 eV
Barrier top from metal: 0.240 nm
Silicon bond length: 0.235 nm
WKB exponent with image, m_t: 1.37
Gap: 1.12 eV; gap minus bending: 0.52 eV
all good
```
